# Why Matthiessen's Rule Is a Lower Bound for Elastic Scattering

## Result and conditions

Let two mechanisms scatter the carriers of one isotropic band. If \(\rho_1\) and \(\rho_2\) are the resistivities with each mechanism alone and \(\rho_{12}\) is the resistivity with both, then

\[
\rho_{12}\ge\rho_1+\rho_2 .
\]

Matthiessen's rule, \(\rho_{12}=\rho_1+\rho_2\), is therefore a lower bound under these conditions:

- Transport follows the linear Boltzmann equation, and each energy has one spherical shell of states.
- Scattering is elastic. Its probability depends on the energy \(E\) and on the angle \(\Theta\) between the old and new wavevectors.
- The two probabilities add: the scatterers are independent, and neither kind changes the screening of the other.
- Band, temperature \(T\), chemical potential \(\mu\) and carrier density \(n\) are the same in all three cases.
- The separate conductivities are positive and finite.

Equality holds if and only if the ratio of the two relaxation times is independent of energy wherever carriers conduct. Mechanisms with different energy dependences thus give a strict inequality at any nonzero temperature.

The algebra uses atomic units, \(\hbar=e=m_e=1\), so the electron charge is \(-1\).

## From the collision equation to the conductivity

In a uniform field \(\boldsymbol{\mathcal E}\), an electron obeys \(\dot{\mathbf k}=-\boldsymbol{\mathcal E}\). Write the occupation as \(f_0(E)+f_1(\mathbf k)\), where \(f_0\) is the Fermi function and \(f_1\) is linear in the field. Since \(\nabla_{\mathbf k}f_0=\mathbf v f_0'\), the steady Boltzmann equation is

\[
-\boldsymbol{\mathcal E}\cdot\mathbf v\,f_0'
=\int W(E,\Theta)\,[f_1(\mathbf k')-f_1(\mathbf k)]\,d\Omega' .
\]

The Pauli factors have dropped out because elastic scattering has equal forward and reverse probabilities: \(f'(1-f)-f(1-f')=f'-f\), where here \(f'\) means the occupation of \(\mathbf k'\).

Let \(\theta\) be the angle between \(\mathbf k\) and the field, and try \(f_1=\phi(E)\cos\theta\). When \(\mathbf k'\) is averaged around \(\mathbf k\) at fixed \(\Theta\), its component perpendicular to \(\mathbf k\) vanishes, so \(\cos\theta'\) averages to \(\cos\Theta\cos\theta\). The right side becomes \(-\phi\cos\theta/\tau\), with

\[
\frac1{\tau(E)}=\int W(E,\Theta)(1-\cos\Theta)\,d\Omega .
\]

The left side is \(-\mathcal E v f_0'\cos\theta\). Hence \(\phi=\tau\mathcal E v f_0'\), and the trial form solves the equation. An isotropic function of energy could be added to \(f_1\), but it carries no current.

Let \(g(E)\) be the density of states per volume, including spin. The current along the field is

\[
j=-\int g\,\langle v\cos\theta\,f_1\rangle\,dE
=\mathcal E\int \frac{g v^2}{3}\,\tau\,(-f_0')\,dE ,
\]

because \(\langle\cos^2\theta\rangle=1/3\) over the sphere. Therefore

\[
\sigma=\int w\,\tau\,dE,\qquad w(E)=\frac{g v^2}{3}(-f_0')\ge0 .
\]

The weight \(w\) does not depend on the scatterers. For a parabolic band of mass \(m\), \(v^2=2E/m\) and \(g\propto\sqrt E\), so integration by parts gives

\[
\int w\,dE=\frac{2}{3m}\int (gE)'f_0\,dE
=\frac{2}{3m}\cdot\frac32\int g f_0\,dE=\frac nm .
\]

A constant \(\tau\) thus gives the Drude conductivity \(n\tau/m\).

## Proof of the bound

Adding the probabilities adds the rates at each energy:

\[
\frac1{\tau_{12}}=\frac1{\tau_1}+\frac1{\tau_2},
\qquad \tau_{12}=\frac{\tau_1\tau_2}{\tau_1+\tau_2}.
\]

Take any two constants with \(a+b=1\). Over a common denominator,

\[
a^2\tau_1+b^2\tau_2-\tau_{12}
=\frac{a^2\tau_1^2+b^2\tau_2^2+(a^2+b^2-1)\tau_1\tau_2}{\tau_1+\tau_2}.
\]

Since \(1=(a+b)^2\), the last bracket is \(-2ab\), and the numerator is a square:

\[
a^2\tau_1+b^2\tau_2-\tau_{12}
=\frac{(a\tau_1-b\tau_2)^2}{\tau_1+\tau_2}.
\]

Now choose

\[
a=\frac{\sigma_2}{\sigma_1+\sigma_2},\qquad
b=\frac{\sigma_1}{\sigma_1+\sigma_2}.
\]

Multiply by \(w\) and integrate. The first two terms give

\[
a^2\sigma_1+b^2\sigma_2
=\frac{\sigma_1\sigma_2(\sigma_2+\sigma_1)}{(\sigma_1+\sigma_2)^2}
=\frac{\sigma_1\sigma_2}{\sigma_1+\sigma_2}\equiv\sigma_M .
\]

This is the conductivity that Matthiessen's rule predicts, since \(1/\sigma_M=\rho_1+\rho_2\). Consequently

\[
\sigma_M-\sigma_{12}=D,\qquad
D=\int w\,\frac{(a\tau_1-b\tau_2)^2}{\tau_1+\tau_2}\,dE\ge0 .
\]

So \(\sigma_{12}\le\sigma_M\), and taking reciprocals of positive numbers proves the bound. The fractional excess is

\[
\delta\equiv\frac{\rho_{12}}{\rho_1+\rho_2}-1
=\frac{\sigma_M}{\sigma_{12}}-1=\frac{D}{\sigma_{12}} .
\]

Equality requires \(a\tau_1=b\tau_2\) wherever \(w>0\), apart from isolated energies, so \(\tau_1/\tau_2=b/a\) is constant there. Conversely, if \(\tau_1=c\,\tau_2\), then \(\sigma_1=c\,\sigma_2\), \(a=1/(1+c)\) and \(b=c/(1+c)\), and the square vanishes.

For more than two mechanisms, treat all but the last as one mechanism with their summed rate. Repeating the argument gives \(\rho_{\rm total}\ge\sum_i\rho_i\).

## What the deficit measures

At energy \(E\), mechanism 1 supplies the fraction

\[
p(E)=\frac{1/\tau_1}{1/\tau_1+1/\tau_2}=\frac{\tau_2}{\tau_1+\tau_2}
\]

of the momentum-relaxation rate. With \(b=1-a\),

\[
a\tau_1-b\tau_2=a(\tau_1+\tau_2)-\tau_2=(\tau_1+\tau_2)(a-p),
\]

and therefore

\[
D=\int w\,(\tau_1+\tau_2)\,[a-p(E)]^2\,dE .
\]

Matthiessen's rule assigns one share \(a=\rho_1/(\rho_1+\rho_2)\) to mechanism 1 at all energies. The true share varies with energy, and the deficit is \(\sigma_1+\sigma_2\) times the mean square of the difference, averaged with weight \(w(\tau_1+\tau_2)\).

## Narrow thermal window

In a degenerate conductor \(-f_0'\) is a peak a few \(kT\) wide at \(\mu\), where \(k\) beside \(T\) is Boltzmann's constant. Let \(\tau_1(E)\) and \(\tau_2(E)\) be smooth and held fixed as \(T\) falls, and define

\[
L=\left.\frac{d\ln(\tau_1/\tau_2)}{dE}\right|_{\mu}.
\]

From \(p=1/(1+\tau_1/\tau_2)\) follows \(dp/dE=-p(1-p)\,d\ln(\tau_1/\tau_2)/dE\). The constant \(a\) differs from \(p(\mu)\) by terms of order \(T^2\), because the terms linear in \(x=E-\mu\) average to zero in \(\sigma_1\) and \(\sigma_2\). To leading order, then, \(a-p(E)=abLx\).

The mean square of \(x\) follows from \(y=x/kT\) and a series in \(e^{-y}\):

\[
\begin{aligned}
\frac{\langle x^2\rangle}{(kT)^2}
&=2\int_0^\infty\frac{y^2e^{-y}}{(1+e^{-y})^2}\,dy
=2\sum_{s=1}^\infty(-1)^{s+1}s\,\frac{2}{s^3}\\
&=4\cdot\frac{\pi^2}{12}=\frac{\pi^2}{3}.
\end{aligned}
\]

In \(D/\sigma_{12}\) the factor \(gv^2/3\) at \(\mu\) cancels, and \((\tau_1+\tau_2)/\tau_{12}=(\tau_1+\tau_2)^2/(\tau_1\tau_2)=1/(ab)\). Hence

\[
\delta\simeq ab\,\frac{\pi^2}{3}(kT)^2L^2 .
\]

At zero temperature only one energy conducts, and the rule becomes an equality whatever the energy dependences. At fixed \(L\) and \(T\), the leading-order excess is largest for \(a=b=1/2\), that is, for equal separate resistivities.

## A small addition in the nondegenerate limit

The excess can matter most when a weak mechanism is inferred by subtraction. If \(\tau_2\gg\tau_1\) where carriers conduct, then \(\tau_{12}\simeq\tau_1-\tau_1^2/\tau_2\), and to first order in the added rate

\[
\frac{\rho_{12}-\rho_1}{\rho_2}\simeq
\frac{\left(\int w\tau_1^2/\tau_2\,dE\right)\left(\int w\tau_2\,dE\right)}
{\left(\int w\tau_1\,dE\right)^2}.
\]

For nondegenerate carriers in a parabolic band, \(w\propto E^{3/2}e^{-E/kT}\). With power laws \(\tau_i\propto E^{r_i}\), each integral is a gamma function, and the ratio is

\[
\frac{\Gamma(\tfrac52+2r_1-r_2)\,\Gamma(\tfrac52+r_2)}
{\Gamma(\tfrac52+r_1)^2},
\]

provided the integrals converge. For \(r_1=3/2\) and \(r_2=-1/2\), this is \(\Gamma(6)\Gamma(2)/\Gamma(4)^2=120/36=10/3\). In the limit of a very small addition, the resistivity therefore rises by 10/3 times the separate value of the added mechanism; the factor falls as the addition grows. The total excess \(\delta\) still tends to zero, because \(\rho_2\) is a small part of the sum.

## Example: a partly annealed InP layer

Consider n-type InP at 77 K, with parameters in the rough regime of a silicon-implanted layer that is electrically active but still damaged. Mechanism 1 is scattering by ionized donors, with density \(N_i=n=10^{18}\ \mathrm{cm^{-3}}\). Mechanism 2 is scattering by neutral short-range defects, with \(N_d=10^{19}\ \mathrm{cm^{-3}}\) and an assumed isotropic cross section \(Q=1.5\ \mathrm{nm^2}\). The mass is \(0.08\,m_e\) and the static permittivity is 12.5.

**Scattering rates.** A donor screened with inverse length \(q_s\) has the Fourier potential \(-4\pi/[\varepsilon(q^2+q_s^2)]\), where \(q_s^2=(4\pi/\varepsilon)\,\partial n/\partial\mu\). The Born amplitude is \(-m/(2\pi)\) times this, or \((2/a^*)/(q^2+q_s^2)\), with \(a^*=\varepsilon/m\). For electron wavenumber \(k\), set \(y=q^2=2k^2(1-\cos\Theta)\). The transport cross section is

\[
\begin{aligned}
S&=2\pi\int_{-1}^{1}(1-\cos\Theta)\frac{4/a^{*2}}{(q^2+q_s^2)^2}\,d\cos\Theta\\
&=\frac{2\pi}{a^{*2}k^4}\int_0^{4k^2}\frac{y\,dy}{(y+q_s^2)^2}
=\frac{2\pi h(\beta)}{a^{*2}k^4},
\end{aligned}
\]

where \(\beta=4k^2/q_s^2\) and \(h=\ln(1+\beta)-\beta/(1+\beta)\). The rates are \(1/\tau_1=N_ivS\) and \(1/\tau_2=N_dvQ\), so \(\tau_1/\tau_2=N_dQ/(N_iS)\).

This ratio rises with energy. Indeed \(h=\int_0^\beta t\,dt/(1+t)^2\), and \(t=\beta s\) gives \(h/\beta^2=\int_0^1 s\,ds/(1+\beta s)^2\), which falls as \(\beta\) grows; \(S\) is proportional to it at fixed screening. Donors take a larger share of the scattering of slow electrons, and defects a larger share for fast ones.

**Values at the chemical potential.** The density fixes \(\mu=0.0448\) eV, while \(kT=0.00664\) eV. There \(k=0.3066\ \mathrm{nm^{-1}}\), \(1/q_s=4.626\) nm and \(a^*=8.268\) nm. Thus \(\beta=4(0.3066\times4.626)^2=8.05\), \(h=1.313\) and \(S=13.66\ \mathrm{nm^2}\). The time ratio is \(10\times1.5/13.66=1.10\). It is 0.44 at half this energy and 1.97 at one and a half times it.

**The excess.** Integration over energy gives these mobilities:

- donors alone: \(3985\ \mathrm{cm^2/Vs}\);
- defects alone: \(3215\ \mathrm{cm^2/Vs}\);
- both together: \(1730\ \mathrm{cm^2/Vs}\).

Matthiessen's rule predicts \((1/3985+1/3215)^{-1}=1779\ \mathrm{cm^2/Vs}\). At fixed density, resistivity is inversely proportional to mobility, so \(\delta=1779.4/1729.8-1\), about 2.9%. In resistivities, \(\rho_1+\rho_2=(1.5664+1.9412)\times10^{-3}=3.5076\times10^{-3}\ \Omega\,\mathrm{cm}\), against \(\rho_{12}=3.6082\times10^{-3}\ \Omega\,\mathrm{cm}\).

A direct solution of the angular collision equation at each energy, with no relaxation time assumed, gives the same \(\rho_{12}\). The resulting deficit \(\sigma_M-\sigma_{12}\) is 7.95 S/cm, and the integral \(D\) gives the same value.

**The narrow-window estimate.** Since \(\beta\propto E\) and \(S\propto h/E^2\),

\[
\mu L=2-\frac{\beta h'}{h}
=2-\frac{\beta^2}{(1+\beta)^2h}=1.40 .
\]

With \(a=0.447\) and \(b=0.553\), the estimate is \(0.247\times3.29\times(0.148\times1.40)^2\), or 3.5%. It is too high by about a fifth of the computed excess, because \(kT/\mu=0.148\) is not very small. With the rate functions and \(\mu\) held fixed, the error of the law, relative to the computed excess, is 0.093% at \(kT=\mu/100\) and 0.023% at \(\mu/200\). This fourfold fall is what a next correction of relative order \((kT)^2\) gives.

**Inferring damage.** Suppose \(\rho_1\) is subtracted from \(\rho_{12}\) and the remainder is assigned to defects. The inferred density is too high by the factor \((3.608-1.566)/1.941=1.05\), if the defect resistivity was calibrated at the same carrier density and temperature. With donors and carriers fixed, the total excess is 1.1% for \(10^{18}\) defects per \(\mathrm{cm^3}\) and 0.9% for \(10^{20}\). It is smaller at both ends because one mechanism dominates there. At \(10^{20}\), however, wavenumber times mean free path is only about 2, so the Boltzmann equation is no longer reliable and the value only illustrates the formula.

## Where the model and a real layer part

The defect density and cross section are assumptions, not known properties of an annealed implant; ten neutral defects per donor represents heavy residual damage. The defect-only sample is an idealization too: in a uniform bulk layer, the charge of the electrons must be balanced by ionized donors or other fixed charges, which also scatter. Real damage can also trap or supply carriers, which breaks the condition of fixed density. The effect can be far larger than the excess. If the defect-only sample has one tenth of the carriers, its resistivity is \(1.14\times10^{-2}\ \Omega\,\mathrm{cm}\), and \(\rho_{12}\) is only 0.28 of the sum of the separate values. This does not contradict the theorem, because the weight \(w\) is no longer common to the samples. A measured violation of the bound should therefore first prompt a check of the carrier densities, and of any scattering common to both separate samples.

Other omissions were sized separately for the same layer:

- **Born approximation.** A partial-wave calculation raises the donor cross section at \(\mu\) by 26%. The combined mobility falls to about \(1550\ \mathrm{cm^2/Vs}\), and the excess becomes 3.6%. These values keep the linear screening length, which slightly overscreens the donor (Friedel sum 1.07). Adjusting it to satisfy the sum rule gives 22%, about \(1580\ \mathrm{cm^2/Vs}\) and 3.5%. Within the Born approximation, wavevector-dependent (Lindhard) screening gives about \(1670\ \mathrm{cm^2/Vs}\) and 2.8%.
- **Nonparabolic band.** At fixed density, and with the overlap of the Bloch functions set to one, the combined mobility falls to about \(1570\ \mathrm{cm^2/Vs}\), and the excess becomes 3.1%. The two-band overlap factor is of the same order; including it gives about \(1670\ \mathrm{cm^2/Vs}\) and 3.0%.
- **Phonons at 77 K.** The estimated rate of unscreened polar-optical scattering out of a state is 1.7% of the elastic momentum-relaxation rate, and the acoustic rate is 0.5% of it. Polar scattering favours small angles, so its effect on the resistivity is smaller than its rate suggests.
- **Freeze-out and interference.** The density is far above the rough Mott value of \(2.8\times10^{16}\ \mathrm{cm^{-3}}\), so freeze-out is not expected to be important. Wavenumber times mean free path is about 11. Its inverse square is only 0.9%, but interference corrections start at first order in the inverse: for isotropic short-range scatterers, the crossed two-scatterer term alone lowers the conductivity by about 3.5% at this value and by about 2% at the defect-only value of 20. Interference is therefore comparable to the excess itself.

The model excess is thus about 3 to 4%, while the absolute mobility is uncertain by at least 10%. Phonons and interference are not negligible beside so small an excess. Phonons act in both separate samples, so adding the two measured resistivities counts them twice, which can hide much of the excess. At 300 K the same estimate of polar-optical out-scattering reaches about 80% of the elastic rate; its share of the momentum relaxation is smaller but still substantial. That scattering is inelastic, so the proof given here does not cover the room-temperature layer. The numerical output lists the remaining values.

## Calculated quantities

```
INPUTS (rough, n-type InP regime)
temperature: 77 K; effective mass: 0.08 m_e
static / optical permittivity: 12.5 / 9.6
carriers = ionized donors: 1.00e+18 cm^-3
neutral defects: 1.00e+19 cm^-3
defect cross section: 1.5 nm^2
gap: 1.42 eV; optical phonon: 0.043 eV
deformation potential: 6.5 eV; stiffness: 1.2e+11 Pa
INTERMEDIATE VALUES
thermal energy: 0.00664 eV; chemical potential: 0.04476 eV
screening length: 4.626 nm; donor radius: 8.268 nm
wavenumber at mu: 0.3066 nm^-1
ion rate at mu: 6.061e+12 s^-1
defect rate at mu: 6.654e+12 s^-1
tau_ion/tau_defect at 0.5 mu: 0.443
tau_ion/tau_defect at 1.0 mu: 1.098
tau_ion/tau_defect at 1.5 mu: 1.969
MAIN RESULTS
mobility, ions only: 3984.7 cm^2/Vs
mobility, defects only: 3215.2 cm^2/Vs
mobility, both: 1729.8 cm^2/Vs
mobility, Matthiessen: 1779.4 cm^2/Vs
rho1: 1.566356e-03 ohm cm; rho2: 1.941229e-03 ohm cm
rho1+rho2: 3.507585e-03 ohm cm
rho12: 3.608202e-03 ohm cm
rho12 from collision matrix: 3.608202e-03 ohm cm
excess: 2.869 %; share rho1/(rho1+rho2): 0.4466
conductivity deficit, direct: 7.95015 S/cm
conductivity deficit, square: 7.95015 S/cm
narrow-window estimate: 3.490 %
narrow-law error, kT=mu/100: 0.0926 %
narrow-law error, kT=mu/200: 0.0232 %
inferred/true defect density by subtraction: 1.0518
defects 1e+18 cm^-3: excess 1.137 %, share 0.890
defects 3e+18 cm^-3: excess 2.261 %, share 0.729
defects 3e+19 cm^-3: excess 2.043 %, share 0.212
defects 1e+20 cm^-3: excess 0.897 %, share 0.075
rho2 at one tenth the carriers: 1.1360e-02 ohm cm
rho12/(rho1+that rho2): 0.2791
NEGLECTED EFFECTS
partial/Born cross section at mu: 1.2606
ion mobility, partial waves: 3219.3 cm^2/Vs
both, partial waves: 1553.0 cm^2/Vs
excess, partial waves: 3.582 %
nonparabolicity: 0.596 eV^-1; excess: 3.119 %
mobility, both, nonparabolic: 1566.5 cm^2/Vs
Froehlich coupling: 0.1216
polar/elastic rate, 77 K: 1.697 %
polar/elastic rate, 300 K: 79.5 %
acoustic/elastic rate, 77 K: 0.483 %
Mott density (rough criterion): 2.76e+16 cm^-3
mean free path at mu: 34.89 nm; k*path: 10.70
interference scale 1/(k*path)^2: 0.874 %
```
